# D'yakonov-Perel Spin Relaxation from Precession in Randomly Changing Fields

## 1. What goes wrong with two quick estimates

Take an electron layer in a GaAs quantum well whose spins precess about the spin-orbit field at a root-mean-square rate of 0.098 rad/ps. A first guess for the spin lifetime is the inverse of this rate, about 10 ps. A second guess is that each collision damages the spin, so that a cleaner well should hold it longer. For the well treated below both fail: the lifetime of a spin along the growth axis is about 137 ps, and at fixed field strength and electron density it becomes shorter when the mobility rises, as long as the spin turns only a little before collisions have randomized the electron's direction of motion.

The missing element is the average over a field that changes direction before the spin has turned far. When that happens, the relaxation **rate** is proportional to the momentum scattering time, and the lifetime is inversely proportional to it.

Atomic units with $\hbar=1$ are used in the algebra. An electron of wave vector $\mathbf k$ has the spin Hamiltonian

$$H=\tfrac12\,\boldsymbol\Omega(\mathbf k)\cdot\boldsymbol\sigma ,\qquad \mathbf S=\langle\boldsymbol\sigma\rangle .$$

The Heisenberg equation and $[\sigma_j,\sigma_i]=2i\epsilon_{jik}\sigma_k$ give

$$\dot S_i=i\langle[H,\sigma_i]\rangle=\tfrac{i}{2}\Omega_j\,2i\epsilon_{jik}S_k=-\epsilon_{jik}\Omega_jS_k=\epsilon_{ijk}\Omega_jS_k .$$

Hence $\dot{\mathbf S}=\boldsymbol\Omega\times\mathbf S$: the spin turns about $\boldsymbol\Omega$ at the angular rate $|\boldsymbol\Omega|$.

## 2. The simplest case: a random walk of small rotations

Let the electron move in the $xy$ plane with fixed $|\mathbf k|=k$ and direction angle $\phi$. The Rashba Hamiltonian $\alpha(k_y\sigma_x-k_x\sigma_y)$ has the field

$$\boldsymbol\Omega=\Omega_R(\sin\phi,-\cos\phi,0),\qquad \Omega_R=2\alpha k .$$

Its size is constant and its direction follows the momentum. Suppose that collisions occur at random with rate $1/\tau_0$, leave the spin alone, and make every new direction equally likely.

During a free flight of length $t$ the spin turns by $\theta=\Omega_Rt$ about an in-plane unit vector $\mathbf n$:

$$\mathbf S'=\mathbf S\cos\theta+(\mathbf n\times\mathbf S)\sin\theta+\mathbf n(\mathbf n\cdot\mathbf S)(1-\cos\theta).$$

Take the $z$ component and average over $\mathbf n$, which is independent of the spin that enters the flight. The second term averages to zero because $\langle\mathbf n\rangle=0$, and the third has no $z$ component. So one flight multiplies the mean $S_z$ by $\langle\cos\Omega_Rt\rangle$.

Flight times have the density $e^{-t/\tau_0}/\tau_0$, for which $\langle t^2\rangle=2\tau_0^2$. For small angles

$$\langle\cos\Omega_Rt\rangle\simeq1-\tfrac12\Omega_R^2\langle t^2\rangle=1-\Omega_R^2\tau_0^2 .$$

There are $1/\tau_0$ flights per unit time, so

$$\Gamma_{zz}=\frac{1}{\tau_0}\,\Omega_R^2\tau_0^2=\Omega_R^2\tau_0 .$$

Halving $\tau_0$ doubles the number of rotations but divides the mean-square angle of each by four. The loss per unit time is halved. In the limit $\tau_0\to0$ at fixed $\Omega_R$ the spin stops relaxing, since the field averages to zero before it can act. This is motional narrowing.

## 3. The same field without a small angle

The random walk assumed isotropic collisions and small rotations. To remove both assumptions, let $\mathbf S(\phi,t)$ be the spin of electrons moving in direction $\phi$, normalized so that the total mean spin is its average over $\phi$. Let $p(\theta)$ be the density of turning angles in one collision, even in $\theta$. In a time $dt$ a fraction $dt/\tau_0$ leaves each direction and is redistributed:

$$\frac{\partial\mathbf S}{\partial t}=\boldsymbol\Omega(\phi)\times\mathbf S+\frac1{\tau_0}\left[\int p(\phi-\phi')\,\mathbf S(\phi')\,d\phi'-\mathbf S(\phi)\right].$$

This assumes elastic, spin-independent collisions, uniform density, no magnetic field and a small spin polarization.

The collision term is simple for angular harmonics. Put $\phi'=\phi-\theta$ and expand $\cos l(\phi-\theta)$; the part with $\sin l\theta$ vanishes because $p$ is even. Therefore

$$\int p(\phi-\phi')\cos l\phi'\,d\phi'=\langle\cos l\theta\rangle\cos l\phi ,$$

and the same holds for $\sin l\phi$. Each harmonic decays at its own rate,

$$\frac1{\tau_l}=\frac{1-\langle\cos l\theta\rangle}{\tau_0}.$$

The average, $l=0$, is conserved. The velocity is a first harmonic, so $\tau_1$ is the time that enters the mobility, $\mu=e\tau_1/m$. For isotropic collisions $\tau_1=\tau_0$.

For the Rashba field, start with all spins along $z$ and try

$$\mathbf S=(P\cos\phi,\;P\sin\phi,\;s).$$

The three components of the precession term are

$$(\boldsymbol\Omega\times\mathbf S)_x=\Omega_yS_z=-\Omega_R s\cos\phi,$$
$$(\boldsymbol\Omega\times\mathbf S)_y=-\Omega_xS_z=-\Omega_R s\sin\phi,$$
$$(\boldsymbol\Omega\times\mathbf S)_z=\Omega_xS_y-\Omega_yS_x=\Omega_RP .$$

The form is preserved, and the kinetic equation reduces to

$$\dot s=\Omega_RP,\qquad \dot P=-\Omega_Rs-\frac{P}{\tau_1}.$$

Differentiating the first equation and inserting the second gives

$$\ddot s+\frac{\dot s}{\tau_1}+\Omega_R^2s=0,\qquad s(0)=1,\quad\dot s(0)=0 .$$

The mean spin is a damped oscillator. With $s\propto e^{-\lambda t}$,

$$\lambda_\mp=\frac{1\mp\sqrt{1-4\Omega_R^2\tau_1^2}}{2\tau_1}.$$

**Frequent collisions.** Expanding the square root to fourth order in $\Omega_R\tau_1$ gives

$$\lambda_-=\Omega_R^2\tau_1\left(1+\Omega_R^2\tau_1^2+\dots\right),\qquad \lambda_+\simeq\frac1{\tau_1}.$$

The initial conditions fix the amplitudes,

$$s(t)=\frac{\lambda_+e^{-\lambda_-t}-\lambda_-e^{-\lambda_+t}}{\lambda_+-\lambda_-}.$$

The fast part has an amplitude of order $\Omega_R^2\tau_1^2$. What remains is an exponential with the random-walk rate, where $\tau_0$ has become $\tau_1$. Collisions that hardly turn the electron hardly change the field, and $\tau_1$ counts them accordingly.

**Rare collisions.** For $\Omega_R\tau_1>\tfrac12$ the roots are complex. The spin oscillates under an envelope proportional to $e^{-t/2\tau_1}$, and as $\tau_1\to\infty$ the solution becomes $\cos\Omega_Rt$. In this regime a longer scattering time makes the envelope decay more slowly, so the proportionality has been lost.

The turning point is also visible from $\lambda_-\lambda_+=\Omega_R^2$. For real roots the smaller one cannot exceed $\Omega_R$, and it reaches $\Omega_R$ at $\Omega_R\tau_1=\tfrac12$. Beyond that point the envelope rate $1/2\tau_1$ falls below $\Omega_R$ again.

## 4. A general spin-orbit field

Time reversal changes the signs of $\mathbf k$ and $\boldsymbol\sigma$. A spin-orbit Hamiltonian invariant under it therefore has $\boldsymbol\Omega(-\mathbf k)=-\boldsymbol\Omega(\mathbf k)$. On the circle, $\mathbf k\to-\mathbf k$ is $\phi\to\phi+\pi$, so the field contains odd harmonics alone:

$$\boldsymbol\Omega(\phi)=\sum_{l\ \mathrm{odd}}\boldsymbol\Omega_l(\phi),\qquad\langle\boldsymbol\Omega\rangle=0,$$

where angle brackets around functions of $\phi$ denote the average over direction.

Split the spin into its mean and the rest, $\mathbf S=\bar{\mathbf S}+\delta\mathbf S$ with $\langle\delta\mathbf S\rangle=0$. Averaging the kinetic equation removes the collision term, and $\langle\boldsymbol\Omega\rangle\times\bar{\mathbf S}=0$. What is left is

$$\dot{\bar{\mathbf S}}=\langle\boldsymbol\Omega\times\delta\mathbf S\rangle .$$

Subtract this from the full equation and take harmonic $l$:

$$\delta\dot{\mathbf S}_l=-\frac{\delta\mathbf S_l}{\tau_l}+\boldsymbol\Omega_l\times\bar{\mathbf S}+\big[\boldsymbol\Omega\times\delta\mathbf S-\langle\boldsymbol\Omega\times\delta\mathbf S\rangle\big]_l .$$

Since $\delta\mathbf S$ is itself of first order in the field, the bracket is of second order, while the source $\boldsymbol\Omega_l\times\bar{\mathbf S}$ is of first order. To leading order the bracket can be dropped. For a start with $\delta\mathbf S=0$,

$$\delta\mathbf S_l(t)=\int_0^te^{-(t-t')/\tau_l}\,\boldsymbol\Omega_l\times\bar{\mathbf S}(t')\,dt' .$$

The mean spin barely changes within $\tau_l$ when $\Omega\tau_l\ll1$, so it may be taken out of the integral. After a few $\tau_l$,

$$\delta\mathbf S_l=\tau_l\,\boldsymbol\Omega_l\times\bar{\mathbf S}.$$

Electrons moving in different directions thus carry slightly different spins. The difference grows for about one memory time of the field, until collisions erase it almost as fast as precession renews it. From then on it stays proportional to the mean spin and decays slowly with it.

Insert this into the equation for the mean. Products of different harmonics average to zero, hence

$$\dot{\bar{\mathbf S}}=\sum_l\tau_l\langle\boldsymbol\Omega_l\times(\boldsymbol\Omega_l\times\bar{\mathbf S})\rangle
=\sum_l\tau_l\langle\boldsymbol\Omega_l(\boldsymbol\Omega_l\cdot\bar{\mathbf S})-\Omega_l^2\bar{\mathbf S}\rangle .$$

In components this is $\dot{\bar S}_i=-\Gamma_{ij}\bar S_j$ with

$$\boxed{\;\Gamma_{ij}=\sum_l\tau_l\left(\langle\Omega_l^2\rangle\delta_{ij}-\langle\Omega_{l,i}\Omega_{l,j}\rangle\right)\;}$$

This is the D'yakonov-Perel result. If all $\tau_l$ are scaled together at fixed field, every rate scales with them.

The size of the error follows from parity. Collisions do not mix functions that are even and odd under $\phi\to\phi+\pi$. A third-order contribution to $\dot{\bar{\mathbf S}}$ contains three odd fields and averages to zero. The next correction is of fourth order in the field, so the relative error is of order $(\Omega\tau)^2$, as the Rashba root already showed.

Three limits test the tensor.

- For the Rashba field, $\langle\Omega_x^2\rangle=\langle\Omega_y^2\rangle=\tfrac12\Omega_R^2$ and $\langle\Omega_x\Omega_y\rangle=0$. Then $\Gamma_{zz}=\Omega_R^2\tau_1$, as before, and $\Gamma_{xx}=\Gamma_{yy}=\tfrac12\Omega_R^2\tau_1$. An in-plane spin relaxes at half the rate, because only the field component perpendicular to it can turn it.
- For any real $\mathbf S$, $S_i\Gamma_{ij}S_j=\sum_l\tau_l\langle|\boldsymbol\Omega_l\times\mathbf S|^2\rangle\ge0$. No direction can grow.
- If the field keeps a fixed axis $\mathbf n$ and changes only in sign and size, then $\Gamma\mathbf n=0$. The full equation agrees for any $\tau_l$, since $\mathbf n\cdot(\boldsymbol\Omega\times\mathbf S)=0$ when $\boldsymbol\Omega\parallel\mathbf n$.

## 5. A quantum well with two kinds of spin-orbit coupling

Let the well be grown along [001], with $x$ along [100] and $y$ along [010]. The bulk Dresselhaus Hamiltonian is

$$\gamma\left[\sigma_xk_x(k_y^2-k_z^2)+\sigma_yk_y(k_z^2-k_x^2)+\sigma_zk_z(k_x^2-k_y^2)\right].$$

In the lowest confined state $\langle k_z\rangle=0$, which removes the last term, and $k_z^2$ becomes $\langle k_z^2\rangle$. With $k_x=k\cos\phi$ and $k_y=k\sin\phi$, the cubic products split into harmonics:

$$\cos\phi\sin^2\phi=\tfrac14(\cos\phi-\cos3\phi),\qquad \sin\phi\cos^2\phi=\tfrac14(\sin\phi+\sin3\phi).$$

Define $\beta_3=\gamma k^2/4$ and $\beta=\gamma\langle k_z^2\rangle-\beta_3$. Adding the Rashba term, and remembering that $\boldsymbol\Omega$ is twice the coefficient of $\boldsymbol\sigma$, gives

$$\Omega_x=2k(\alpha\sin\phi-\beta\cos\phi-\beta_3\cos3\phi),$$
$$\Omega_y=2k(-\alpha\cos\phi+\beta\sin\phi-\beta_3\sin3\phi).$$

The averages of squared sines and cosines are $\tfrac12$. Therefore

$$\langle\Omega_{1,x}^2\rangle=\langle\Omega_{1,y}^2\rangle=2k^2(\alpha^2+\beta^2),\qquad\langle\Omega_{3,x}^2\rangle=\langle\Omega_{3,y}^2\rangle=2k^2\beta_3^2,$$
$$\langle\Omega_{1,x}\Omega_{1,y}\rangle=4k^2\left(\tfrac12\alpha\beta+\tfrac12\alpha\beta\right)=4k^2\alpha\beta,\qquad\langle\Omega_{3,x}\Omega_{3,y}\rangle=0 .$$

The tensor has $\Gamma_{xx}=\Gamma_{yy}=2k^2[(\alpha^2+\beta^2)\tau_1+\beta_3^2\tau_3]$ and $\Gamma_{xy}=-4k^2\alpha\beta\tau_1$. Its in-plane axes are the diagonals, with rates $\Gamma_{xx}\pm\Gamma_{xy}$:

$$\Gamma_{zz}=4k^2\left[(\alpha^2+\beta^2)\tau_1+\beta_3^2\tau_3\right],$$
$$\Gamma_{[110]}=2k^2\left[(\alpha-\beta)^2\tau_1+\beta_3^2\tau_3\right],$$
$$\Gamma_{[1\bar10]}=2k^2\left[(\alpha+\beta)^2\tau_1+\beta_3^2\tau_3\right].$$

Setting $\beta=\beta_3=0$ recovers the Rashba rates. At $\alpha=\beta$ the first-harmonic field is $2k\alpha(\sin\phi-\cos\phi)(1,1,0)$, which has a fixed axis along [110]. A spin along that axis is then relaxed by the third harmonic alone.

## 6. Numbers for a GaAs-like well

The inputs are round illustrative values for an n-type GaAs well at 4 K with fairly strong scattering: density $2\times10^{11}$ cm$^{-2}$, mobility 20000 cm$^2$/Vs, mass $0.067\,m_e$, $\alpha=1.0\times10^{-4}$ eV nm, $\gamma=0.010$ eV nm$^3$ and $\langle k_z^2\rangle=0.030$ nm$^{-2}$.

Two spin states fill a disc, so $n=k^2/2\pi$ and $k=\sqrt{2\pi n}=0.112$ nm$^{-1}$. The Fermi energy is 0.00715 eV. The mobility gives $\tau_1=\mu m/e=0.762$ ps.

It does not give $\tau_3$, which needs a model of the collisions. I take

$$p(\theta)=\frac{1-g^2}{2\pi(1-2g\cos\theta+g^2)}=\frac1{2\pi}\Big(1+2\sum_{l\ge1}g^l\cos l\theta\Big),\qquad g=0.5 .$$

Then $\langle\cos l\theta\rangle=g^l$, so $\tau_0=(1-g)\tau_1=0.381$ ps and $\tau_3=\tau_0/(1-g^3)=0.435$ ps.

The couplings are $\beta_3=0.010\times0.01257/4=3.14\times10^{-5}$ eV nm and $\beta=3.00\times10^{-4}-0.31\times10^{-4}=2.69\times10^{-4}$ eV nm. With $\hbar=6.582\times10^{-4}$ eV ps restored, the root-mean-square precession rate is

$$\Omega_{\rm rms}=\frac{2k}{\hbar}\sqrt{\alpha^2+\beta^2+\beta_3^2}=0.098\ \text{rad/ps},\qquad\Omega_{\rm rms}\tau_1=0.075 .$$

The well is in the motional-narrowing regime. For a spin along $z$,

$$\Gamma_{zz}=\frac{4k^2}{\hbar^2}\left[8.21\times10^{-8}\times0.762+0.10\times10^{-8}\times0.435\right]=7.31\times10^{-3}\ \text{ps}^{-1}.$$

The lifetime is 137 ps, or $5.66\times10^6$ atomic units, and spans about 360 collisions. The other two formulas give 781 ps along [110] and 166 ps along $[1\bar10]$. The third harmonic contributes below one per cent of $\Gamma_{zz}$, so the choice of $g$ matters little for that rate.

To see the error of the formula, I put the kinetic equation on 40 equally spaced directions and diagonalized the resulting $120\times120$ matrix, without assuming $\Omega\tau$ small. The field, $k$ and $g$ were held fixed while $\tau_1$ was changed.

| $\tau_1$ (ps) | $\Gamma_{zz}$, formula (ps$^{-1}$) | $\Gamma_{zz}$, matrix (ps$^{-1}$) |
|---|---|---|
| 0.381 | 0.00366 | 0.00366 |
| 0.762 | 0.00731 | 0.00735 |
| 1.524 | 0.0146 | 0.0149 |
| 3.047 | 0.0292 | 0.0320 |

Relative to the formula, the matrix rate is higher by 0.12, 0.5, 2.0 and 9 per cent. The excess grows about fourfold per doubling, as an error of order $(\Omega\tau)^2$ must, until higher orders enter in the last row. At constant field and density, $\Omega_{\rm rms}\tau_1=\tfrac12$ is reached at a mobility of about $1.3\times10^5$ cm$^2$/Vs. The sharp crossover was derived for the pure Rashba field; here this value marks the scale at which the law fails. The rare-collision limit $\cos\Omega_Rt$ also belongs to a field of constant size. In this well $|\boldsymbol\Omega|$ depends on direction, so the mean spin dephases even without collisions and gains much less from a longer scattering time.

A simulation of 20000 electrons with random flights and finite rotations, all starting along $z$, leaves a mean $S_z$ of $0.371\pm0.004$ after 137 ps. The exponential law gives $e^{-1}=0.368$.

If $\alpha$ is raised to equal $\beta$ with everything else fixed, the [110] lifetime grows from 781 ps to 40 ns, limited by $\beta_3$. This value is inversely proportional to $\tau_3$ and so rests on the collision model: at the same $\tau_1$ it is 23 ns for isotropic collisions and about 200 ns for small-angle scattering, where $1/\tau_l=l^2/\tau_1$. At such long times other relaxation channels, left out here, begin to compete.

## 7. What a real well changes

The rate is sensitive to the coupling: doubling $\gamma$ raises $\Gamma_{zz}$ to 0.027 ps$^{-1}$, a factor of 3.6. The value of $\langle k_z^2\rangle$ also needs care. It corresponds to a hard-walled width of $\pi/\sqrt{\langle k_z^2\rangle}=18.1$ nm. With finite barriers the wave function leaks into both walls, so the same $\langle k_z^2\rangle$ belongs to a narrower well. Putting the real width into the hard-wall formula would overstate $\langle k_z^2\rangle$. With a rough Rashba response of 0.05 nm$^2$ (times $e$), the chosen $\alpha$ needs a gate field of 0.02 MV/cm, well below a rough breakdown field of 0.4 MV/cm. This field corresponds to a sheet charge $\varepsilon F/e\approx1.4\times10^{11}$ cm$^{-2}$, comparable to the electron density, so a single gate changes $n$ along with $\alpha$; holding $n$ fixed takes a front and a back gate or suitable doping. For the hard-walled well, first-order mixing with the second subband suggests that this field raises $\langle k_z^2\rangle$ by about 5 per cent; with barriers of 0.25 eV, a uniform mass and the same $\langle k_z^2\rangle$ (a width near 13 nm) the rise is about 2 per cent. Reaching $\alpha=\beta$ by the gate alone needs more than the 2.7 times larger field that a fixed $\beta$ would suggest, because the field also raises $\langle k_z^2\rangle$ and with it $\beta$: the factor is about 3 for the finite barriers and about 5 for hard walls. The 40 ns comparison at fixed well shape is therefore an idealization.

Temperature breaks the assumption of a single $k$. At 4 K the relative energy spread of the electrons that carry the spin is 9 per cent. At 300 K, if only the lowest subband is counted, their mean $k^2$ is 4.1 times the Fermi value, which would raise the part of the rate linear in $k^2$ by that factor at fixed $\tau_1$; the mobility changes too, so the 4 K lifetime must not be carried over to room temperature. Electron-electron collisions conserve total momentum and hardly affect the mobility of this degenerate layer at 4 K, yet they redirect individual spins' fields. The phase-space estimate $(k_BT)^2\ln(E_F/k_BT)/\hbar E_F$ puts their rate at a few per cent of $1/\tau_1$ at 4 K. This is an order of magnitude only. They lower the spin relaxation rate, by an amount that also depends on how far each collision turns the electron.

The dependence on mobility does not by itself favour dirty wells for transport. With diffusion constant $D=v^2\tau_1/2$, $v=k/m$, and $\beta_3$ neglected, the distance diffused in one $z$ lifetime is of order

$$\sqrt{D/\Gamma_{zz}}=\frac{1}{2\sqrt2\,m\sqrt{\alpha^2+\beta^2}} .$$

The scattering time cancels. In the motional-narrowing regime, at fixed couplings, more scattering makes the spin live longer but does not increase this estimate of how far it travels. The estimate, 1.4 μm here, uses the rate of a uniform spin. A spin profile that varies in space precesses as it diffuses, and its steady-state decay length depends on direction: for this well about 2.4 μm along [110] and 4.7 μm along $[1\bar10]$, and at $\alpha=\beta$ about 20 μm along $[1\bar10]$, limited by $\beta_3$. At fixed $g$ these lengths are also independent of $\tau_1$.
